# Quantum efficiency of a two-photon-absorption photodetector: test program

```python
"""
Degenerate two-photon absorption (TPA) in a photodetector.
Result under test: if dI/dz = -beta I^2 and x = beta I0 L = 1, then half of
the light is absorbed and the external quantum efficiency (EQE, collected
electrons per incident photon) is 1/4. For any x:
    absorbed fraction = x/(1+x),    EQE = x/(2(1+x)).
I0: intensity just inside the input face, L: length, beta: TPA coefficient.
Each event takes two photons and makes one electron-hole pair.
Working units: cm, W/cm^2, J; pulse times in ps.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad


def absorbed_formula(x):
    return x / (1 + x)


def eqe_formula(x):
    return x / (2 * (1 + x))


# ---- Test: numerical integration of intensity and of pair production ----
def integrate_detector(x):
    """Intensity in units of I0, length in units of L; returns loss, pairs."""
    def rhs(z, y):
        return [-x * y[0]**2, 0.5 * x * y[0]**2]
    sol = solve_ivp(rhs, (0, 1), [1.0, 0.0], rtol=1e-10, atol=1e-12)
    return 1 - sol.y[0, -1], sol.y[1, -1]


for x_test in (0.01, 0.3, 1.0, 5.0, 40.0):
    loss, pairs = integrate_detector(x_test)
    assert abs(loss - absorbed_formula(x_test)) < 1e-7
    assert abs(pairs - eqe_formula(x_test)) < 1e-7
ode_loss, ode_eqe = integrate_detector(1.0)
assert abs(ode_loss - 0.5) < 1e-7 and abs(ode_eqe - 0.25) < 1e-7

# ---- Test: random removal of photons, two at a time ----
# Event hazard per length = c n(n-1)/2, so the mean obeys dn/dz = -c n^2.
rng = np.random.default_rng(7)
n_start = 400000
n_left = np.arange(n_start, 1, -2, dtype=float)
hazard = (1.0 / n_start) * n_left * (n_left - 1) / 2
event_position = np.cumsum(rng.exponential(1 / hazard))
n_events = int(np.sum(event_position <= 1.0))
mc_eqe = n_events / n_start
mc_loss = 2 * n_events / n_start
assert abs(mc_eqe - 0.25) < 0.004      # statistical scatter is below 0.001
assert abs(mc_loss - 0.5) < 0.008

# ---- Test: Gaussian pulse whose peak has x = 1 ----
pulse_integral = quad(lambda t: np.exp(-t*t) / (1 + np.exp(-t*t)), -9, 9)[0]
gauss_trans = pulse_integral / np.sqrt(np.pi)
assert abs(gauss_trans - float(mp.altzeta(0.5))) < 1e-8
gauss_loss = 1 - gauss_trans
assert gauss_loss < 0.5

# ---- Worked example: silicon rib waveguide, rough typical parameters ----
wavelength_nm = 1550.0
gap_eV = 1.12
beta = 0.7e-9              # cm/W
length = 1.0               # cm
area_um2 = 1.0
pulse_ps = 1.0
rep_rate = 10e6            # Hz
photon_J = const.h * const.c / (wavelength_nm * 1e-9)
photon_eV = photon_J / const.e
assert photon_eV < gap_eV < 2 * photon_eV < 2 * gap_eV

I0 = 1 / (beta * length)
peak_power = I0 * area_um2 * 1e-8
pulse_energy = peak_power * pulse_ps * 1e-12
photons = pulse_energy / photon_J
electrons = ode_eqe * photons
charge = electrons * const.e
responsivity = ode_eqe / photon_eV
mean_power = pulse_energy * rep_rate
mean_current = charge * rep_rate
assert abs(mean_current / mean_power / responsivity - 1) < 1e-9

# ---- Neglected effects: pulse propagation in the same waveguide ----
loss_dB = 0.3              # dB/cm, linear scattering loss
alpha = loss_dB * np.log(10) / 10
sigma_fc = 1.45e-17        # cm^2, free-carrier absorption cross-section
n2 = 5e-14                 # cm^2/W, Kerr index
index_fc = 6e-21           # cm^3, index drop per carrier density
gvd = 0.01                 # ps^2/cm, group-velocity dispersion
k0 = 2 * np.pi / (wavelength_nm * 1e-7)

n_time = 1024
dt = 8.0 / n_time
time = (np.arange(n_time) - n_time // 2) * dt
omega = 2 * np.pi * np.fft.fftfreq(n_time, dt)


def propagate(I_in, a=0.0, sig=0.0, kerr=0.0, nfc=0.0, disp=0.0, steps=400):
    """Split-step pulse propagation: total loss, EQE, output intensity."""
    dz = length / steps
    spread = np.exp(0.5j * disp * omega**2 * dz)
    field = np.sqrt(I_in).astype(complex)
    pair_sum = 0.0
    for _ in range(steps):
        I = np.abs(field)**2
        carriers = np.cumsum(beta * I**2 / (2 * photon_J)) * dt * 1e-12
        depletion = 1 + beta * I * dz
        pair_sum += np.sum(I - I / depletion) / 2
        phase = k0 * (kerr / beta * np.log(depletion) - nfc * carriers * dz)
        damping = (a + sig * carriers) * dz / 2
        field = field / np.sqrt(depletion) * np.exp(-damping + 1j * phase)
        if disp:
            field = np.fft.ifft(spread * np.fft.fft(field))
    I_out = np.abs(field)**2
    return 1 - I_out.sum() / I_in.sum(), pair_sum / I_in.sum(), I_out


flat_pulse = I0 * np.exp(-np.log(2) * np.abs(2 * time / pulse_ps)**8)

# Check of the code: closed solution with linear loss and TPA together
L_eff = (1 - np.exp(-alpha * length)) / alpha
I_closed = flat_pulse * np.exp(-alpha*length) / (1 + beta*flat_pulse*L_eff)
loss_closed = 1 - I_closed.sum() / flat_pulse.sum()
edge = propagate(flat_pulse)
linear = propagate(flat_pulse, a=alpha)
assert abs(linear[0] - loss_closed) < 5e-4   # first-order splitting error

# Check of the code: dispersive broadening of a weak Gaussian pulse
t0 = 0.1
weak = np.exp(-(time / t0)**2)
weak_out = propagate(weak, disp=gvd)[2]
width_ratio = np.sqrt(np.sum(time**2 * weak_out) / weak_out.sum()
                      / (np.sum(time**2 * weak) / weak.sum()))
assert abs(width_ratio - np.sqrt(1 + (gvd * length / t0**2)**2)) < 1e-3

absorbing = propagate(flat_pulse, a=alpha, sig=sigma_fc)
everything = dict(a=alpha, sig=sigma_fc, kerr=n2, nfc=index_fc, disp=gvd)
full = propagate(flat_pulse, **everything)
fine = propagate(flat_pulse, steps=800, **everything)
assert abs(full[0] - fine[0]) < 2e-3 and abs(full[1] - fine[1]) < 2e-3
assert linear[1] < edge[1] < 0.25 and absorbing[1] < linear[1]
assert 0.18 < full[1] < 0.25

carriers_in = beta * I0**2 / (2 * photon_J) * pulse_ps * 1e-12
kerr_phase = k0 * n2 * quad(lambda z: I0 / (1 + beta*I0*z), 0, length)[0]

# Carrier extraction: drift time plus time to pass the charge at current V/R
diode_width = 2e-4         # cm
bias = 5.0                 # V
resistance = 50.0          # ohm
drift_speed = 7e6          # cm/s
lifetime = 10e-9           # s
breakdown = 3e5            # V/cm
eps_si = 11.7 * const.epsilon_0 / 100      # F/cm
bias_field = bias / diode_width
screen_field = const.e * carriers_in * diode_width / eps_si
extract_time = diode_width / drift_speed + charge * resistance / bias
recombined = extract_time / lifetime
assert bias_field < breakdown and recombined < 0.05

# Uncoated input face, same intensity outside
index_si = 3.48
reflect = ((index_si - 1) / (index_si + 1))**2
bare_eqe = (1 - reflect) * integrate_detector(1 - reflect)[1]
assert bare_eqe < 0.25

print("RESULT AT x = beta I0 L = 1")
print(f"Absorbed fraction, integrated equation: {ode_loss:.6f}")
print(f"EQE, integrated equation: {ode_eqe:.6f}")
print(f"Absorbed fraction, random simulation: {mc_loss:.4f}")
print(f"EQE, random simulation: {mc_eqe:.4f}")
print(f"Absorbed fraction if Beer's law were used: {1-np.exp(-1):.4f}")
print(f"Gaussian pulse, peak x = 1: absorbed {gauss_loss:.4f}")
print(f"Gaussian pulse, peak x = 1: EQE {gauss_loss/2:.4f}")
for x_show in (0.1, 10.0):
    s = integrate_detector(x_show)
    print(f"x = {x_show:g}: absorbed {s[0]:.4f}, EQE {s[1]:.4f}")
print("SILICON WAVEGUIDE EXAMPLE (rough typical inputs)")
print(f"Wavelength: {wavelength_nm:.0f} nm")
print(f"Photon energy: {photon_eV:.4f} eV; gap: {gap_eV:.2f} eV")
print(f"Two-photon energy: {2*photon_eV:.4f} eV")
print(f"beta: {beta*1e9:.2f} cm/GW; length: {length:.1f} cm")
print(f"Effective area: {area_um2:.1f} um^2")
print(f"Input intensity I0: {I0/1e9:.3f} GW/cm^2")
print(f"Peak power: {peak_power:.2f} W")
print(f"Pulse length: {pulse_ps:.1f} ps; rate: {rep_rate/1e6:.0f} MHz")
print(f"Pulse energy: {pulse_energy*1e12:.2f} pJ")
print(f"Incident photons per pulse: {photons:.3e}")
print(f"Collected electrons per pulse: {electrons:.3e}")
print(f"Charge per pulse: {charge*1e12:.3f} pC")
print(f"Responsivity: {responsivity:.4f} A/W")
print(f"Average power: {mean_power*1e3:.4f} mW")
print(f"Average current: {mean_current*1e6:.2f} uA")
print("NEGLECTED EFFECTS (rough typical inputs)")
print(f"Linear loss: {loss_dB:.1f} dB/cm = {alpha:.4f} /cm")
print(f"Free-carrier cross-section: {sigma_fc:.2e} cm^2")
print(f"Carrier density at input, pulse end: {carriers_in:.2e} cm^-3")
print(f"Free-carrier absorption there: {sigma_fc*carriers_in:.4f} /cm")
print(f"Kerr index: {n2:.1e} cm^2/W; Kerr phase: {kerr_phase:.2f} rad")
print(f"Free-carrier index drop: {index_fc:.1e} cm^3 x density")
print(f"Group-velocity dispersion: {gvd*100:.1f} ps^2/m")
print(f"Finite edges only: loss {edge[0]:.4f}, EQE {edge[1]:.4f}")
print(f"+ linear loss: loss {linear[0]:.4f}, EQE {linear[1]:.4f}")
print(f"+ carrier loss: loss {absorbing[0]:.4f}, EQE {absorbing[1]:.4f}")
print(f"+ index, dispersion: loss {full[0]:.4f}, EQE {full[1]:.4f}")
print(f"Diode width: {diode_width*1e4:.1f} um; bias: {bias:.1f} V")
print(f"Bias field: {bias_field:.2e} V/cm; breakdown: {breakdown:.0e} V/cm")
print(f"Field scale of separated carriers: {screen_field:.2e} V/cm")
print(f"Drift speed: {drift_speed:.0e} cm/s; circuit: {resistance:.0f} ohm")
print(f"Extraction time: {extract_time*1e12:.0f} ps")
print(f"Carrier lifetime: {lifetime*1e9:.0f} ns")
print(f"Fraction recombined, estimate: {recombined:.4f}")
print(f"Uncoated face: index {index_si:.2f}, reflectance {reflect:.3f}")
print(f"EQE with uncoated input face: {bare_eqe:.4f}")
print("all assertions hold")
```

It prints:

```
RESULT AT x = beta I0 L = 1
Absorbed fraction, integrated equation: 0.500000
EQE, integrated equation: 0.250000
Absorbed fraction, random simulation: 0.5004
EQE, random simulation: 0.2502
Absorbed fraction if Beer's law were used: 0.6321
Gaussian pulse, peak x = 1: absorbed 0.3951
Gaussian pulse, peak x = 1: EQE 0.1976
x = 0.1: absorbed 0.0909, EQE 0.0455
x = 10: absorbed 0.9091, EQE 0.4545
SILICON WAVEGUIDE EXAMPLE (rough typical inputs)
Wavelength: 1550 nm
Photon energy: 0.7999 eV; gap: 1.12 eV
Two-photon energy: 1.5998 eV
beta: 0.70 cm/GW; length: 1.0 cm
Effective area: 1.0 um^2
Input intensity I0: 1.429 GW/cm^2
Peak power: 14.29 W
Pulse length: 1.0 ps; rate: 10 MHz
Pulse energy: 14.29 pJ
Incident photons per pulse: 1.115e+08
Collected electrons per pulse: 2.787e+07
Charge per pulse: 4.465 pC
Responsivity: 0.3125 A/W
Average power: 0.1429 mW
Average current: 44.65 uA
NEGLECTED EFFECTS (rough typical inputs)
Linear loss: 0.3 dB/cm = 0.0691 /cm
Free-carrier cross-section: 1.45e-17 cm^2
Carrier density at input, pulse end: 5.57e+15 cm^-3
Free-carrier absorption there: 0.0808 /cm
Kerr index: 5.0e-14 cm^2/W; Kerr phase: 2.01 rad
Free-carrier index drop: 6.0e-21 cm^3 x density
Group-velocity dispersion: 1.0 ps^2/m
Finite edges only: loss 0.4723, EQE 0.2361
+ linear loss: loss 0.4997, EQE 0.2259
+ carrier loss: loss 0.5061, EQE 0.2226
+ index, dispersion: loss 0.4988, EQE 0.2189
Diode width: 2.0 um; bias: 5.0 V
Bias field: 2.50e+04 V/cm; breakdown: 3e+05 V/cm
Field scale of separated carriers: 1.72e+05 V/cm
Drift speed: 7e+06 cm/s; circuit: 50 ohm
Extraction time: 73 ps
Carrier lifetime: 10 ns
Fraction recombined, estimate: 0.0073
Uncoated face: index 3.48, reflectance 0.306
EQE with uncoated input face: 0.1420
all assertions hold
```
